# Velocity flow of graphene at large $N$: where does the arccos come from?

**Question.** I am modelling hBN-encapsulated graphene at charge neutrality as $g=4$ two-component Dirac flavours with a constant background dielectric constant $\kappa$, and I am given $\alpha=e^2/(\kappa\hbar v)=$ 0.5. With the bare Coulomb interaction I get $d\ln v/dl=\alpha/4$. With the dynamically screened interaction I am told to expect

$$\frac{d\ln v}{dl}=\frac{8}{\pi^2 g}\left[1-\frac{\pi}{2\lambda}+\frac{\arccos\lambda}{\lambda\sqrt{1-\lambda^2}}\right],\qquad \lambda=\frac{\pi g\alpha}{8},$$

and a dynamical exponent $z=1-8/(\pi^2 g)$ at infinite coupling. How is this derived? Is there a second way that does not go through an imaginary-frequency self-energy?

---

## Answer

Both routes below give your formula. They share one ingredient, the screened interaction, so I derive that first.

**Conventions.** $\hbar=1$, temperature is zero, $e^2$ is in Gaussian form, and each flavour has $H=v\,\boldsymbol\sigma\cdot\mathbf k$. The momentum transfer $q$ is integrated from a cutoff $\Lambda$ down to $K$, with $l=\ln(\Lambda/K)$, so $l$ grows towards low momentum. I work to leading order in $1/g$ at fixed $\lambda$.

### The screened interaction

The overlap between a filled state at $\mathbf p$ and an empty one at $\mathbf p'=\mathbf p+\mathbf q$ is $(1-\cos\theta)/2$, where $\theta$ is the angle between $\mathbf p$ and $\mathbf p'$. The excitation energy is $v(p+p')$, so

$$\Pi(q,i\nu)=-g\int\!\frac{d^2p}{(2\pi)^2}\,\frac{1-\cos\theta}{2}\,\frac{2v(p+p')}{\nu^2+v^2(p+p')^2}.$$

Use elliptic coordinates, $p+p'=q\cosh\mu$ and $p-p'=q\cos\eta$. The area element is $\frac{q^2}{4}(\cosh^2\mu-\cos^2\eta)\,d\mu\,d\eta$, and the overlap is $\sin^2\eta/(\cosh^2\mu-\cos^2\eta)$. The $\eta$ integral gives $\pi$, and the substitution $s=\sinh\mu$ does the other:

$$\Pi=-\frac{g q^2}{16\pi}\int_0^\infty\! d\mu\,\frac{2vq\cosh\mu}{\nu^2+v^2q^2\cosh^2\mu}=-\frac{g}{16}\frac{q^2}{\sqrt{\nu^2+v^2q^2}}.$$

With the bare interaction $V(q)=2\pi\alpha v/q$, the RPA sum $W=V/(1-V\Pi)$ is

$$W(q,i\nu)=\frac{2\pi\alpha v}{q}\,\frac{1}{1+\lambda\,vq/\sqrt{\nu^2+v^2q^2}}.$$

Since $\alpha=8\lambda/(\pi g)$, $W$ is of order $1/g$ at fixed $\lambda$. One power of $W$ therefore gives the leading flow.

### Route 1: self-energy at imaginary frequency

Take $G=(i\omega-v\boldsymbol\sigma\cdot\mathbf k)^{-1}$ and $G_{\rm full}^{-1}=G^{-1}-\Sigma$. Then

$$\Sigma(\mathbf k,i\omega)=\int\!\frac{d^2q\,d\nu}{(2\pi)^3}\,W(q,i\nu)\,\frac{i(\omega+\nu)+v\boldsymbol\sigma\cdot(\mathbf k+\mathbf q)}{(\omega+\nu)^2+v^2|\mathbf k+\mathbf q|^2}.$$

Expand to first order in $\omega$ and $\mathbf k$ and average over the direction of $\mathbf q$. With $D=\nu^2+v^2q^2$, the result is $\Sigma=A\,i\omega+B\,v\boldsymbol\sigma\cdot\mathbf k$, where

$$A=\int\!\frac{d^2q\,d\nu}{(2\pi)^3}\,W\,\frac{v^2q^2-\nu^2}{D^2},\qquad B=\int\!\frac{d^2q\,d\nu}{(2\pi)^3}\,W\,\frac{\nu^2}{D^2}.$$

The inverse propagator becomes $(1-A)\,i\omega-(1+B)\,v\boldsymbol\sigma\cdot\mathbf k$. The velocity is thus multiplied by $(1+B)/(1-A)$, which is $1+A+B$ to order $1/g$. In the sum the $\nu^2$ terms cancel:

$$\delta\ln v=\int\!\frac{d^2q\,d\nu}{(2\pi)^3}\,W(q,i\nu)\,\frac{v^2q^2}{(\nu^2+v^2q^2)^2}.$$

Put $\nu=vq\,x$. The momentum integral becomes $\int dq/q=l$, so

$$\frac{d\ln v}{dl}=\frac{\alpha}{2\pi}\int_{-\infty}^{\infty}\!\frac{dx}{(1+x^2)^2\left(1+\lambda/\sqrt{1+x^2}\right)}=\frac{\alpha}{\pi}\int_0^{\pi/2}\!d\theta\,\frac{\cos^2\theta}{1+\lambda\cos\theta},$$

where the last step uses $x=\tan\theta$. Now divide out:

$$\frac{\cos^2\theta}{1+\lambda\cos\theta}=\frac{\cos\theta}{\lambda}-\frac1{\lambda^2}+\frac{1}{\lambda^2(1+\lambda\cos\theta)}.$$

The arccos comes from the last term. For $0<\lambda<1$ and $t=\tan(\theta/2)$,

$$\int_0^{\pi/2}\!\frac{d\theta}{1+\lambda\cos\theta}=\int_0^1\!\frac{2\,dt}{(1+\lambda)+(1-\lambda)t^2}=\frac{2}{\sqrt{1-\lambda^2}}\arctan\sqrt{\frac{1-\lambda}{1+\lambda}}=\frac{\arccos\lambda}{\sqrt{1-\lambda^2}}.$$

Collecting the three terms and inserting $\alpha=8\lambda/(\pi g)$ gives

$$\boxed{\frac{d\ln v}{dl}=\frac{8}{\pi^2 g}\left[1-\frac{\pi}{2\lambda}+\frac{\arccos\lambda}{\lambda\sqrt{1-\lambda^2}}\right]}$$

### Route 2: energy of one added electron, at real frequency

Here I add one electron in the upper-cone state $\mathbf k$ and find its energy by ordinary perturbation theory. There is an exchange shift from the bare interaction, and a second-order shift from exciting charge fluctuations.

**Averaging rule.** Let $\mathbf p=\mathbf k+\mathbf q$ and $c=\hat{\mathbf k}\cdot\hat{\mathbf p}$. Averaged over the direction of $\mathbf q$, and to first order in $k$,

$$\langle c\,h(p)\rangle=\frac k2\left[h'(q)+\frac{h(q)}q\right].$$

**Exchange.** The filled lower cone contributes $-\int\frac{d^2q}{(2\pi)^2}V(q)\frac{1-c}{2}$. The part without $c$ is independent of $k$. With $h=1$ the rest is

$$\delta\varepsilon_{\rm x}=\frac12\int\!\frac{q\,dq}{2\pi}\,\frac{2\pi\alpha v}{q}\,\frac{k}{2q}=\frac{\alpha}{4}\,vk\,l .$$

**Spectrum of the fluctuations.** The fluctuating potential has spectral weight $S=-\frac1\pi\,{\rm Im}\,W(q,\Omega+i0)$. For $y=\Omega/(vq)>1$ the continuation is $vq/\sqrt{\nu^2+v^2q^2}\to i/\sqrt{y^2-1}$, so

$$S(q,\Omega)=\frac{2\alpha v}{q}\,\frac{\lambda\sqrt{y^2-1}}{y^2-1+\lambda^2},$$

and $S=0$ for $0<y<1$.

**Second order.** The energy is $-\sum_{i,f}|\langle f|i\rangle|^2\int d\Omega\,S/(\Omega+\varepsilon_f-\varepsilon_i)$, with $i$ filled and $f$ empty. The added electron does two things:

- it opens transitions from itself to upper-cone states $\mathbf p$, with overlap $(1+c)/2$;
- it blocks transitions from lower-cone states $\mathbf p$ into $\mathbf k$, with overlap $(1-c)/2$.

With $h(p)=1/(\Omega+vp)$, the change per unit spectral weight is

$$-\frac{1+c}{2}\,h(p-k)+\frac{1-c}{2}\,h(p+k)=-c\,h(p)+k\,h'(p)+O(k^2).$$

By the averaging rule this becomes

$$\frac k2\left[h'(q)-\frac{h(q)}{q}\right]=-\frac k2\,\frac{\Omega+2vq}{q(\Omega+vq)^2}.$$

Integrating over $\mathbf q$ and $\Omega$ gives $\delta\varepsilon_{\rm c}=-\frac{\alpha\lambda}{2\pi}\,\mathcal K\,vk\,l$ with

$$\mathcal K=\int_1^\infty\! dy\,\frac{\sqrt{y^2-1}\,(y+2)}{(y^2-1+\lambda^2)(1+y)^2}.$$

**The integral.** Let $y=\cosh u$, $C=\cosh u$ and $b=\sqrt{1-\lambda^2}$, with $0<\lambda<1$. Then

$$\mathcal K=\int_0^\infty\! du\,\frac{(C-1)(C+2)}{(C+1)(C-b)(C+b)}.$$

The partial fractions are

$$-\frac{2}{\lambda^2}\frac1{C+1}-\frac{(1-b)^2(2+b)}{2b\lambda^2}\frac{1}{C-b}+\frac{(1+b)^2(2-b)}{2b\lambda^2}\frac1{C+b}.$$

With $t=\tanh(u/2)$ one finds $\int_0^\infty du/(\cosh u+\cos\varphi)=\varphi/\sin\varphi$ for $0<\varphi<\pi$, and the value 1 as $\varphi\to0$. Let $\varphi=\arcsin\lambda$, so that $\cos\varphi=b$. The three integrals are then $1$, $(\pi-\varphi)/\lambda$ and $\varphi/\lambda$. Using $(1\mp b)^2(2\pm b)=2\mp3b\pm b^3$ and $\varphi=\pi/2-\arccos\lambda$,

$$\mathcal K=-\frac{2}{\lambda^2}-\frac{2\arccos\lambda}{\lambda^3\sqrt{1-\lambda^2}}+\frac{\pi(2+\lambda^2)}{2\lambda^3}.$$

**Sum.** The total shift is $vk\,l$ times

$$\frac{d\ln v}{dl}=\frac\alpha4-\frac{\alpha\lambda}{2\pi}\mathcal K=\frac{\alpha}{\pi\lambda}\left[1-\frac{\pi}{2\lambda}+\frac{\arccos\lambda}{\lambda\sqrt{1-\lambda^2}}\right].$$

The $\lambda^2$ part of the last term in $\mathcal K$ has cancelled the exchange term $\alpha/4$. Since $\alpha/(\pi\lambda)=8/(\pi^2g)$, this is the boxed formula again.

### The two limits

**Weak coupling.** As $\lambda\to0$ the angular integral of Route 1 tends to $\pi/4$, so $d\ln v/dl\to\alpha/4$, your bare result.

**Strong coupling.** The angular integral is analytic for all $\lambda>0$. Beyond $\lambda=1$ the formula therefore continues with

$$\frac{\arccos\lambda}{\sqrt{1-\lambda^2}}\;\to\;\frac{\operatorname{arcosh}\lambda}{\sqrt{\lambda^2-1}}.$$

As $\lambda\to\infty$ the bracket tends to 1. At infinite coupling the flow rate is then the constant $8/(\pi^2g)$, which gives $v\propto k^{-8/(\pi^2g)}$. With $\omega=vk\propto k^z$,

$$z=1-\frac{8}{\pi^2 g}.$$

For $g=4$ this is $z=$ 0.797.

**Away from that point.** Eliminating a momentum shell produces terms analytic in $\mathbf q$, whereas $1/V\propto q$ is not analytic. So $e^2/\kappa$ does not flow, and $\lambda\propto1/v$. The flow rate is positive, hence $\lambda$ falls as $l$ grows, and any finite starting $\lambda$ moves away from the infinite-coupling point.

### Your case

For $\alpha=$ 0.5 and $g=4$, $\lambda=$ 0.785, which is below 1, so the arccos form applies directly.

| Quantity | Value |
|---|---|
| $d\ln v/dl$, bare interaction | 0.125 |
| $d\ln v/dl$, dynamical RPA | 0.0756 |
| local exponent $1-d\ln v/dl$, dynamical RPA | 0.924 |

To see what this does to the velocity, let $\alpha$ be the value at the starting momentum and integrate with $\lambda\propto1/v$. For $v$ to grow by a factor 1.2, the momentum must fall by a factor 12.9. With the bare flow, $dv/dl=\alpha v/4$ is constant, and a factor 4.95 is enough.

### What each route assumes

**Both routes:** charge neutrality, zero temperature, an isotropic linear cone, a constant $\kappa$, the RPA polarisation, and leading order in $1/g$ at fixed $\lambda$. The numbers above are this leading-order formula evaluated at $g=4$.

**Route 1** assumes that the self-energy can be expanded to first order in $\omega$ and $\mathbf k$ for each shell of $q$. It needs the frequency renormalisation $A$ as well as $B$, because the velocity is their combination.

**Route 2** assumes that the electron couples to the charge fluctuations to second order, with their spectrum taken from the RPA. It needs the continuation of $W$ to real frequency and the Pauli-blocked transitions. It needs no separate frequency renormalisation, because it computes the energy itself.